# Hybridisation gap of a broken-gap electron–hole double layer versus layer widths: a program that tests the result

```python
# Hybridisation gap of a broken-gap electron/hole double layer.
# Result under test: for subbands Ee + ae k^2 and Eh - ah k^2 coupled by A k,
#   G = 2 S * 2 sqrt(ae ah)/(ae+ah),  S = A sqrt(kc^2 - A^2/(ae+ah)^2),
#   kc^2 = (Eh-Ee)/(ae+ah),  A = W * overlap of the two envelopes.
# G is the gap between the lower band's maximum and the upper band's minimum.
# Independent road: the full two-component envelope Hamiltonian in a sine basis.
# Energies in meV, lengths in nm; zero = conduction edge of the electron layer.
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e3 * 1e18   # hbar^2/2m0, meV nm^2
MASS_E, MASS_H = 0.03, 0.30        # masses along the growth axis, units of m0
CE, CH = HB / MASS_E, HB / MASS_H
EC_HOLE_LAYER = 950.0              # conduction edge in the hole layer
EV_ELEC_LAYER = -400.0             # valence edge in the electron layer
EV_HOLE_LAYER = 150.0              # valence edge in the hole layer
W0 = 600.0                         # interband coupling, meV nm
ALPHA_E, ALPHA_H = 500.0, 100.0    # in-plane terms of bands not kept, meV nm^2
N = 60                             # sine functions per band
IDENT = np.eye(N)


def matched_state(width, other, step, coef):
    """Ground state of a layer with one hard wall and one finite step."""
    K2 = step / coef

    def decay(q):
        return np.sqrt(K2 - q * q)

    def mismatch(q):
        kap = decay(q)
        return q / np.tan(q * width) + kap / np.tanh(kap * other)

    q = brentq(mismatch, np.pi / (2 * width), np.pi / width * (1 - 1e-9),
               xtol=1e-14)
    kap = decay(q)
    inside = (width / 2 - np.sin(2*q*width) / (4*q)) / np.sin(q*width)**2
    outside = (np.sinh(2*kap*other) / (4*kap) - other/2) / np.sinh(kap*other)**2
    return dict(q=q, kap=kap, g=kap / np.tanh(kap * other),
                amp=1 / np.sqrt(inside + outside), conf=coef * q * q)


def envelopes(Le, Lh):
    e = matched_state(Le, Lh, EC_HOLE_LAYER, CE)
    h = matched_state(Lh, Le, EV_HOLE_LAYER - EV_ELEC_LAYER, CH)
    left = 1 / (e['q']**2 + h['kap']**2)
    right = 1 / (e['kap']**2 + h['q']**2)
    overlap = e['amp'] * h['amp'] * (e['g'] + h['g']) * (left + right)
    return e, h, overlap, right / (left + right)


def sine_blocks(Le, Lh):
    """Electron and hole Hamiltonians at k=0 between hard outer walls."""
    L = Le + Lh
    n = np.arange(1, N + 1)
    dif, tot = n[:, None] - n[None, :], n[:, None] + n[None, :]
    in_left = Le / L * (np.sinc(dif * Le / L) - np.sinc(tot * Le / L))
    in_right = IDENT - in_left
    kin = np.diag((n * np.pi / L)**2)
    return (CE * kin + EC_HOLE_LAYER * in_right,
            -CH * kin + EV_ELEC_LAYER * in_left + EV_HOLE_LAYER * in_right)


def two_band(Le, Lh, W):
    """Parameters and closed-form gap of the two-subband model."""
    e, h, overlap, share = envelopes(Le, Lh)
    Ee, Eh = e['conf'], EV_HOLE_LAYER - h['conf']
    He, Hh = sine_blocks(Le, Lh)
    we, ve = np.linalg.eigh(He)
    wh, vh = np.linalg.eigh(Hh)
    s_e = vh[:, :-1].T @ ve[:, 0]      # e1 with all holes below h1
    s_h = ve[:, 1:].T @ vh[:, -1]      # h1 with all electrons above e1
    beta_e = W**2 * np.sum(s_e**2 / (we[0] - wh[:-1]))
    beta_h = W**2 * np.sum(s_h**2 / (we[1:] - wh[-1]))
    ae, ah = ALPHA_E + beta_e, ALPHA_H + beta_h
    A, D, t = W * overlap, Eh - Ee, ae + ah
    assert D > 0 and wh[-2] < we[0], "outside the single-crossing regime"
    kc = np.sqrt(D / t)
    S = A * np.sqrt(kc**2 - (A / t)**2)
    root = np.sqrt(ae * ah)
    centre, shift = kc**2 - 2 * (A / t)**2, (ae - ah) / t * S / root
    assert centre - abs(shift) > 0, "an extremum would fall at k=0"
    return dict(Ee=Ee, Eh=Eh, Eh2=wh[-2], ae=ae, ah=ah, beta_e=beta_e,
                beta_h=beta_h, A=A, D=D, kc=kc, S=S, G=4 * S * root / t,
                k_up=np.sqrt(centre - shift), k_low=np.sqrt(centre + shift))


def full_levels(k, blocks, W):
    """The two levels on either side of the gap in the full model."""
    He, Hh = blocks
    H = np.block([[He + ALPHA_E * k*k * IDENT, W * k * IDENT],
                  [W * k * IDENT, Hh - ALPHA_H * k*k * IDENT]])
    return np.linalg.eigvalsh(H)[N - 1:N + 1]


def full_gap(Le, Lh, W):
    blocks = sine_blocks(Le, Lh)
    ks = np.linspace(0, 0.45, 61)
    lev = np.array([full_levels(k, blocks, W) for k in ks])
    ends = []
    for band, sign in ((1, 1.0), (0, -1.0)):
        i = int(np.argmin(sign * lev[:, band]))
        assert 0 < i < len(ks) - 1
        r = minimize_scalar(lambda k: sign * full_levels(k, blocks, W)[band],
                            bounds=(ks[i-1], ks[i+1]), method='bounded',
                            options={'xatol': 1e-5})
        ends.append(r.fun)
    return ends[0] + ends[1]


# Reference structure: matched envelopes against the sine basis
LE, LH = 12.0, 6.0
e, h, overlap, share = envelopes(LE, LH)
p = two_band(LE, LH, W0)
blocks = sine_blocks(LE, LH)
we, ve = np.linalg.eigh(blocks[0])
wh, vh = np.linalg.eigh(blocks[1])
assert abs(we[0] - p['Ee']) < 0.02 and abs(wh[-1] - p['Eh']) < 0.02
overlap_num = abs(ve[:, 0] @ vh[:, -1])
assert abs(overlap_num / overlap - 1) < 2e-3
z = np.linspace(LE, LE + LH, 2001)
basis = np.sqrt(2 / (LE+LH)) * np.sin(
    np.outer(z, np.arange(1, N+1)) * np.pi / (LE+LH))
right_part = abs(simpson((basis @ ve[:, 0]) * (basis @ vh[:, -1]), x=z))
assert abs(right_part / overlap_num - share) < 5e-3

# Curvatures near k=0, including the repulsion between e1 and h1
k_small = 0.004
rise = (full_levels(k_small, blocks, W0) - full_levels(0, blocks, W0))/k_small**2
push = p['A']**2 / p['D']
assert abs(rise[0] / (p['ae'] - push) - 1) < 0.01
assert abs(rise[1] / (-p['ah'] + push) - 1) < 0.01


# Closed gap formula against direct minimisation of the 2x2 levels
def pair(k):
    return np.linalg.eigvalsh([[p['Ee'] + p['ae']*k*k, p['A']*k],
                               [p['A']*k, p['Eh'] - p['ah']*k*k]])


def lowest(f):
    return minimize_scalar(f, bounds=(1e-4, 2 * p['kc']), method='bounded',
                           options={'xatol': 1e-8})


up, low = lowest(lambda k: pair(k)[1]), lowest(lambda k: -pair(k)[0])
vertical = lowest(lambda k: pair(k)[1] - pair(k)[0])
assert abs(up.fun + low.fun - p['G']) < 1e-6
assert abs(vertical.fun - 2 * p['S']) < 1e-6
assert abs(up.x - p['k_up']) < 1e-4 and abs(low.x - p['k_low']) < 1e-4

# Weak coupling: the reduction to two subbands must become accurate
weak_formula = two_band(LE, LH, W0 / 4)['G']
weak_full = full_gap(LE, LH, W0 / 4)
assert abs(weak_formula / weak_full - 1) < 0.02

print(f"hbar^2/2m0 = {HB:.4f} meV nm^2")
print(f"masses along z: electron {MASS_E}, hole {MASS_H} m0")
print(f"hole layer: conduction edge {EC_HOLE_LAYER}, valence edge "
      f"{EV_HOLE_LAYER} meV")
print(f"electron layer: conduction edge 0, valence edge {EV_ELEC_LAYER} meV")
print(f"W = {W0} meV nm; alpha_e = {ALPHA_E}, alpha_h = {ALPHA_H} meV nm^2")
print(f"Reference widths: L_e = {LE}, L_h = {LH} nm")
print(f"electron: q = {e['q']:.4f}, kappa = {e['kap']:.4f}, "
      f"g = {e['g']:.4f} 1/nm")
print(f"hole: q = {h['q']:.4f}, kappa = {h['kap']:.4f}, g = {h['g']:.4f} 1/nm")
print(f"interface amplitudes: e(0) = {e['amp']:.4f}, "
      f"h(0) = {h['amp']:.4f} nm^-1/2")
print(f"E_e = {p['Ee']:.2f}, E_h = {p['Eh']:.2f}, E_h2 = {p['Eh2']:.2f}, "
      f"D = {p['D']:.2f} meV")
print(f"sine basis: E_e = {we[0]:.2f}, E_h = {wh[-1]:.2f} meV")
print(f"overlap: formula {overlap:.5f}, sine basis {overlap_num:.5f}")
print(f"share of overlap from hole layer = {100*share:.1f} %")
print(f"remote curvature: electron {p['beta_e']:.1f}, "
      f"hole {p['beta_h']:.1f} meV nm^2")
print(f"a_e = {p['ae']:.1f}, a_h = {p['ah']:.1f} meV nm^2")
print(f"in-plane masses: electron {HB/p['ae']:.4f}, hole {HB/p['ah']:.4f} m0")
print(f"A = {p['A']:.2f} meV nm, k_c = {p['kc']:.4f} 1/nm")
print(f"splitting at crossing 2 A k_c = {2*p['A']*p['kc']:.3f} meV")
print(f"smallest vertical splitting 2S = {2*p['S']:.3f} meV")
print(f"curvature factor = {p['G']/(2*p['S']):.4f}")
print(f"gap G = {p['G']:.3f} meV; direct 2x2 search {up.fun+low.fun:.3f} meV")
print(f"two-subband model: upper band minimum at k = {p['k_up']:.4f} 1/nm")
print(f"two-subband model: lower band maximum at k = {p['k_low']:.4f} 1/nm")
print(f"W/4: gap formula {weak_formula:.3f}, full model {weak_full:.3f} meV")

# Gap against layer widths
print("L_e nm | L_h nm | D meV | k_c 1/nm | A meV nm | 2Ak_c | G | full, meV")
worst = 0.0
for lh in (5.0, 6.0):
    for le in (11.0, 12.0, 13.0, 14.0):
        r = two_band(le, lh, W0)
        g_full = full_gap(le, lh, W0)
        worst = max(worst, abs(r['G'] / g_full - 1))
        print(f"{le:4.0f} {lh:3.0f} {r['D']:7.2f} {r['kc']:7.4f} {r['A']:6.2f} "
              f"{2*r['A']*r['kc']:7.3f} {r['G']:7.3f} {g_full:7.3f}")
print(f"largest deviation of G from full model = {100*worst:.1f} %")
assert worst < 0.15

# Optimum electron-layer width at fixed hole-layer width
LH_OPT = 5.0


def rule(le):
    ee, hh, _, _ = envelopes(le, LH_OPT)
    return ee['conf'] - 0.6 * (EV_HOLE_LAYER - hh['conf'])


best_rule = brentq(rule, 10.0, 16.0)
search = dict(bounds=(11.0, 16.0), method='bounded', options={'xatol': 0.01})
best_formula = minimize_scalar(lambda x: -two_band(x, LH_OPT, W0)['G'], **search)
best_full = minimize_scalar(lambda x: -full_gap(x, LH_OPT, W0), **search)
print(f"optimum L_e at L_h = {LH_OPT} nm: 0.6 rule {best_rule:.2f} nm")
print(f"optimum from G: {best_formula.x:.2f} nm, gap {-best_formula.fun:.3f} meV")
print(f"optimum, full model: {best_full.x:.2f} nm, gap {-best_full.fun:.3f} meV")
# the rule freezes curvatures and decay constants, hence a 10 % tolerance
assert abs(best_formula.x / best_rule - 1) < 0.10
assert abs(best_full.x / best_rule - 1) < 0.10
print("PASS")
```

Printed output:

```
hbar^2/2m0 = 38.0998 meV nm^2
masses along z: electron 0.03, hole 0.3 m0
hole layer: conduction edge 950.0, valence edge 150.0 meV
electron layer: conduction edge 0, valence edge -400.0 meV
W = 600.0 meV nm; alpha_e = 500.0, alpha_h = 100.0 meV nm^2
Reference widths: L_e = 12.0, L_h = 6.0 nm
electron: q = 0.2385, kappa = 0.8314, g = 0.8314 1/nm
hole: q = 0.4844, kappa = 2.0239, g = 2.0239 1/nm
interface amplitudes: e(0) = 0.1073, h(0) = 0.1292 nm^-1/2
E_e = 72.25, E_h = 120.20, E_h2 = 31.31, D = 47.94 meV
sine basis: E_e = 72.25, E_h = 120.19 meV
overlap: formula 0.05229, sine basis 0.05228
share of overlap from hole layer = 81.8 %
remote curvature: electron 791.5, hole 367.1 meV nm^2
a_e = 1291.5, a_h = 467.1 meV nm^2
in-plane masses: electron 0.0295, hole 0.0816 m0
A = 31.38 meV nm, k_c = 0.1651 1/nm
splitting at crossing 2 A k_c = 10.361 meV
smallest vertical splitting 2S = 10.301 meV
curvature factor = 0.8833
gap G = 9.099 meV; direct 2x2 search 9.099 meV
two-subband model: upper band minimum at k = 0.1534 1/nm
two-subband model: lower band maximum at k = 0.1724 1/nm
W/4: gap formula 3.235, full model 3.232 meV
L_e nm | L_h nm | D meV | k_c 1/nm | A meV nm | 2Ak_c | G | full, meV
  11   5   23.78  0.1185  42.00   9.954   8.557   8.576
  12   5   36.11  0.1450  37.14  10.768   9.354   9.378
  13   5   45.93  0.1625  33.16  10.775   9.401   9.419
  14   5   53.88  0.1750  29.85  10.447   9.142   9.147
  11   6   35.62  0.1434  35.52  10.186   8.920   8.945
  12   6   47.94  0.1651  31.38  10.361   9.099   9.128
  13   6   57.76  0.1800  27.99  10.077   8.857   8.885
  14   6   65.71  0.1907  25.18   9.604   8.447   8.474
largest deviation of G from full model = 0.3 %
optimum L_e at L_h = 5.0 nm: 0.6 rule 12.72 nm
optimum from G: 12.57 nm, gap 9.435 meV
optimum, full model: 12.56 nm, gap 9.457 meV
PASS
```
